# Silicon optical structure in internal photoemission and its threshold errors: test program

```python
"""Internal photoemission from silicon into an oxide: result under test.

Yield per incident photon  Y = T * lam * a_esc / (1 + alpha*lam)
  T      fraction of light entering silicon      alpha  absorption (1/nm)
  lam    electron escape depth (nm)              phi    barrier from valence top (eV)
  a_esc  absorption (1/nm) into electrons that cross the barrier
Direct transitions of silicon structure T, alpha and a_esc at photon energies
set by silicon, and so bias the threshold read from a line through Y**(1/3).
For Y = g(E)*(E-phi)**3 the tangent intercept is phi + x*x*s/(3+x*s),
with x = E-phi and s = d ln g/dE.
Silicon bands: local Cohen-Bergstresser empirical pseudopotential.
Energies are in eV from the valence-band top, lengths in nm.
"""
import itertools
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.special import wofz

# ---------- silicon band structure ----------
a_lat = 0.543
rydberg = C.value("Rydberg constant times hc in eV")
hbar_c = C.hbar * C.c / C.e * 1e9
kin = C.hbar**2 * (2*np.pi/(a_lat*1e-9))**2 / (2*C.m_e*C.e)
form = {3: -0.21, 8: 0.04, 11: 0.08}          # rydberg


def plane_waves(cut):
    return np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                     if len({x % 2 for x in g}) == 1
                     and sum(x*x for x in g) <= cut], float)


def potential(G):
    d = G[:, None, :] - G[None, :, :]
    d2 = np.rint((d**2).sum(-1)).astype(int)
    V = np.zeros(d2.shape)
    for size, value in form.items():
        V[d2 == size] = value * rydberg
    return V * np.cos(np.pi/4 * d.sum(-1))


def solve(k, G, V):
    return np.linalg.eigh(V + np.diag(kin*((G + k)**2).sum(1)))


G = plane_waves(19)
V = potential(G)
G_big = plane_waves(32)
V_big = potential(G_big)
special = {"Gamma": (0, 0, 0), "L": (.5, .5, .5), "X": (1, 0, 0)}
gaps, gaps_big = {}, {}
for name, k in special.items():
    e = solve(np.array(k, float), G, V)[0]
    gaps[name] = e[4] - e[3]
    e = solve(np.array(k, float), G_big, V_big)[0]
    gaps_big[name] = e[4] - e[3]
basis_error = max(abs(gaps[n] - gaps_big[n]) for n in special)
assert basis_error < 0.15
top = solve(np.zeros(3), G, V)[0][3]

# Irreducible wedge of an offset grid; weights count permutations.
n_grid = 28
gap_all, str_all, ev_all, ec_all = [], [], [], []
total_weight, band_gap = 0.0, 99.0
for i in range(n_grid):
    for j in range(i + 1):
        for l in range(j + 1):
            if i + j + l + 1.5 > 1.5*n_grid:
                continue
            weight = {1: 1, 2: 3, 3: 6}[len({i, j, l})] / (n_grid**3/2)
            total_weight += weight
            k = (np.array([i, j, l]) + 0.5)/n_grid
            e, u = solve(k, G, V)
            q = G + k
            p2 = sum((u[:, :4].T @ (q[:, c, None]*u[:, 4:]))**2
                     for c in range(3))
            gap = e[None, 4:] - e[:4, None]
            gap_all.append(gap.ravel())
            str_all.append((weight*2*4*kin*p2/(3*gap)).ravel())
            ev_all.append(np.repeat(e[:4] - top, len(e) - 4))
            ec_all.append(np.tile(e[4:] - top, 4))
            band_gap = min(band_gap, e[4] - top)
gap_all, str_all, ev_all, ec_all = map(
    np.concatenate, (gap_all, str_all, ev_all, ec_all))
assert abs(total_weight - 1) < 1e-10
f_sum = str_all.sum()
assert abs(f_sum/8 - 1) < 0.02                # eight valence electrons

# ---------- optical response, Gaussian broadening ----------
E = np.linspace(2.5, 5.5, 301)
sigma = 0.05
plasma2 = C.hbar**2/(C.epsilon_0*C.m_e*(a_lat*1e-9)**3/4)
edges = np.arange(0, gap_all.max() + 0.04, 0.02)
S, _ = np.histogram(gap_all, edges, weights=str_all)
centre = (edges[1:] + edges[:-1])/2
centre, S = centre[S > 0], S[S > 0]
u = (E[:, None] - centre)/(sigma*np.sqrt(2))
resonant = 1j*np.sqrt(np.pi)/(sigma*np.sqrt(2))*wofz(u)
eps = 1 + plasma2*((resonant + 1/(centre + E[:, None]))
                   * S/(2*centre)).sum(1)
del u, resonant
eps_static = 1 + plasma2*(str_all/gap_all**2).sum()
index = np.sqrt(eps)
alpha = 2*index.imag*E/hbar_c


def at(energy, values):
    return float(np.interp(energy, E, values))


slope = np.gradient(eps.imag, E)
peaks = [m for m in range(1, len(E)-1) if slope[m] > slope[m-1]
         and slope[m] >= slope[m+1] and slope[m] > 0.3*slope.max()]
E_lower = E[peaks[0]]
E_upper = E[np.argmax(eps.imag)]
# The local pseudopotential places levels to a few tenths of an eV.
assert abs(E_lower - 3.4) < 0.5 and abs(E_upper - 4.3) < 0.5


def entering(n_film, d_film):
    r1 = (1 - n_film)/(1 + n_film)
    r2 = (n_film - index)/(n_film + index)
    ph = np.exp(1j*n_film*E*d_film/hbar_c)
    den = 1 + r1*r2*ph**2
    T = 1 - abs((r1 + r2*ph**2)/den)**2
    t = 2/(1 + n_film)*2*n_film/(n_film + index)*ph/den
    assert np.allclose(T, index.real*abs(t)**2, atol=1e-10)
    return T


# ---------- emission ----------
near = gap_all < 5.9
g_near, ev_near, ec_near = gap_all[near], ev_all[near], ec_all[near]
spectral = (plasma2*np.pi*str_all[near]/(2*g_near)
            * np.exp(-(E[:, None] - g_near)**2/(2*sigma**2))
            / (sigma*np.sqrt(2*np.pi)))
final = E[:, None] + ev_near                  # photon energy is conserved
to_alpha = E/(index.real*hbar_c)
lam = 2.0
share0 = 0.10                                 # non-direct / direct at 3.4 eV


def direct_escape(phi):
    cone = np.maximum(final - phi, 0)/(4*(phi - band_gap))
    return to_alpha*np.einsum("ij,ij->i", spectral, cone)


def nondirect(phi, share):
    c = 2*share*at(3.4, alpha)/(3.4 - band_gap)**2
    escaping = c*np.maximum(E - phi, 0)**3/(24*(phi - band_gap))
    return escaping, alpha + c*(E - band_gap)**2/2


def photo_yield(phi, T, share=share0, direct=True):
    escaping, absorbed = nondirect(phi, share)
    if direct:
        escaping = escaping + direct_escape(phi)
    return T*lam*escaping/(1 + absorbed*lam)


def threshold(Y, low, high):
    m = (E > low - 1e-9) & (E < high + 1e-9)
    b, c = np.polyfit(E[m], Y[m]**(1/3), 1)
    return -c/b


# Depth integral, escape cone and cubic law from their definitions.
al = at(3.4, alpha)
num = quad(lambda z: al*np.exp(-z*(al + 1/lam)), 0, np.inf)[0]
assert abs(num - al*lam/(1 + al*lam)) < 1e-8
cosines = (np.arange(200000) + 0.5)/100000 - 1
B = 3.1 - band_gap
passed = np.mean((cosines > 0) & ((B + 0.3)*cosines**2 > B))
assert abs(passed - 0.5*(1 - np.sqrt(B/(B + 0.3)))) < 2e-5


def exact_cone(x, offset):
    return quad(lambda v: (x - v)*0.5*(1 - np.sqrt(offset/(offset + v))),
                0, x)[0]


assert abs(exact_cone(0.02, B)/(0.02**3/(24*B)) - 1) < 0.01

# ---------- example ----------
phi0, n_ox, d_ox, k_ox, field, temp = 3.1, 2.1, 10.0, 20.0, 0.2, 300.0


def lowering(F):                              # F in MV/cm; perfect-conductor image force
    return np.sqrt(C.e*F*1e8/(4*np.pi*C.epsilon_0*n_ox**2))


phi = phi0 - lowering(field)
T_hi = entering(n_ox, d_ox)
Y = photo_yield(phi, T_hi)
Y_nd = photo_yield(phi, T_hi, direct=False)
weight_sum = spectral.sum(1)
above = (spectral*(final > phi)).sum(1)/weight_sum
mean_final = (spectral*final).sum(1)/weight_sum
assert at(E_upper, above) < 0.5               # most stay below the barrier

# Opening of the direct channel moves less than the barrier.
onset = {p: g_near[ec_near >= p].min() for p in (2.8, 3.1, 4.3)}
assert abs(onset[3.1] - onset[2.8]) < 0.5*0.3
steep = {}
for p in (2.8, 3.1):
    d = np.gradient(photo_yield(p, T_hi)**(1/3), E)
    m = (E > 3.15) & (E < 3.6)
    steep[p] = E[m][np.argmax(d[m])]
assert abs(steep[3.1] - steep[2.8]) < 0.5*0.3

# The optical factor dips near the upper structure, without any barrier in it.
loss = T_hi/(1 + alpha*lam)
m = (E > 3.6) & (E < 5.0)
E_dip = E[m][np.argmin(loss[m])]
assert abs(E_dip - E_upper) < 0.5

# Tangent formula against the numerical tangent of the cube-root yield.
root = Y_nd**(1/3)
tangent = 3.4 - at(3.4, root)/at(3.4, np.gradient(root, E))
absorbed = nondirect(phi, share0)[1]
s = at(3.4, np.gradient(np.log(T_hi/(1 + absorbed*lam)), E))
x = 3.4 - phi
formula = phi + x*x*s/(3 + x*s)
assert abs(tangent - formula) < 0.005

windows = [(phi + 0.03, 3.2), (3.2, 3.6), (3.6, 4.0), (4.0, 4.5)]
full = [threshold(Y, *w) - phi for w in windows]
off = [threshold(Y_nd, *w) - phi for w in windows]
assert full[1] > off[1]                       # direct onset raises threshold
assert max(map(abs, full[1:])) > max(0.05, abs(full[0]))

print(f"Pseudopotential gaps Gamma, L, X: {gaps['Gamma']:.2f}, "
      f"{gaps['L']:.2f}, {gaps['X']:.2f} eV")
print(f"Indirect gap of model: {band_gap:.2f} eV; basis error {basis_error:.3f} eV")
print(f"f-sum: {f_sum:.3f} electrons per cell; static permittivity {eps_static:.2f}")
print(f"Lower edge (steepest eps2): {E_lower:.2f} eV; upper peak: {E_upper:.2f} eV")
print(f"Inputs: phi0 {phi0} eV, film {d_ox} nm, index {n_ox}, k {k_ox}")
print(f"Inputs: field {field} MV/cm, escape depth {lam} nm, T {temp} K")
print(f"Inputs: broadening {sigma} eV, non-direct share at 3.4 eV {share0}")
print(f"Image lowering (perfect-conductor limit, too large for silicon) {lowering(field):.3f} eV; barrier at field {phi:.3f} eV")
print("hv(eV) eps2 alpha(1/nm) T fraction_above mean_final(eV) Y Y_nondirect")
for h in (3.1, 3.2, 3.4, 3.6, 3.8, 4.0, 4.3, 4.6, 5.0):
    print(f"{h:.1f} {at(h, eps.imag):.1f} {at(h, alpha):.4f} {at(h, T_hi):.3f} "
          f"{at(h, above):.4f} {at(h, mean_final):.2f} "
          f"{at(h, Y):.2e} {at(h, Y_nd):.2e}")
print(f"At upper peak: fraction above barrier {at(E_upper, above):.4f}, "
      f"mean final energy {at(E_upper, mean_final):.2f} eV")
for p in onset:
    print(f"Direct-channel onset for barrier {p} eV: {onset[p]:.3f} eV")
for p in steep:
    print(f"Steepest cube-root yield for barrier {p} eV: {steep[p]:.2f} eV")
print(f"Minimum of T/(1+alpha*lam): {at(E_dip, loss):.3f} at {E_dip:.2f} eV")
print(f"Tangent at 3.4 eV, no direct emission: s {s:.3f} 1/eV, "
      f"numerical {tangent:.3f} eV, formula {formula:.3f} eV")
for w, b1, b2 in zip(windows, full, off):
    print(f"Fit {w[0]:.2f}-{w[1]:.2f} eV: threshold error {b1:+.3f} eV; "
          f"direct emission off {b2:+.3f} eV")
for share in (0.03, 0.1, 0.3):
    err = threshold(photo_yield(phi, T_hi, share), 3.2, 3.6) - phi
    print(f"Non-direct share {share}: error in 3.2-3.6 eV fit {err:+.3f} eV")

fields = np.array([0.1, 0.2, 0.4])
low_fit, mid_fit = [], []
for F in fields:
    p = phi0 - lowering(F)
    y = photo_yield(p, T_hi)
    low_fit.append(threshold(y, p + 0.03, 3.2))
    mid_fit.append(threshold(y, 3.2, 3.6))
    print(f"Field {F} MV/cm: true {p:.3f}, low-window {low_fit[-1]:.3f}, "
          f"3.2-3.6 window {mid_fit[-1]:.3f} eV")
zero_low = np.polyfit(np.sqrt(fields), low_fit, 1)[1]
zero_mid = np.polyfit(np.sqrt(fields), mid_fit, 1)[1]
print(f"Zero-field barrier: low window {zero_low:.3f}, "
      f"3.2-3.6 window {zero_mid:.3f} eV")

T_lo = entering(1.5, 10.0)
for flag in (True, False):
    err = threshold(photo_yield(4.3, T_lo, direct=flag), 4.4, 4.9) - 4.3
    print(f"Barrier 4.3 eV, film index 1.5, 10 nm, fit 4.4-4.9 eV, "
          f"direct {'on' if flag else 'off'}: error {err:+.3f} eV")

# ---------- sizes of neglected effects ----------
xs = np.linspace(3.2, 3.6, 9)
b, c = np.polyfit(xs, [exact_cone(v - phi, phi - band_gap)**(1/3) for v in xs], 1)
print(f"Neglected cone curvature, non-direct emission alone, 3.2-3.6 eV fit: {-c/b - phi:+.3f} eV")
bend = field*0.1*k_ox/eps_static*lam
print(f"Neglected band bending over escape depth, unscreened: {bend:.3f} eV")
mass = 0.2
tunnel = (C.hbar**2*(C.e*field*1e8)**2/(2*mass*C.m_e))**(1/3)/C.e
print(f"Tunnelling energy scale of a sharp triangular barrier (smaller for an image-rounded top), mass {mass} m_e: {tunnel:.3f} eV")
print(f"Neglected thermal energy kT: {C.k*temp/C.e:.4f} eV")
print("all good")
```

Output:

```
Pseudopotential gaps Gamma, L, X: 3.39, 3.11, 3.91 eV
Indirect gap of model: 0.80 eV; basis error 0.048 eV
f-sum: 7.985 electrons per cell; static permittivity 11.57
Lower edge (steepest eps2): 3.14 eV; upper peak: 4.24 eV
Inputs: phi0 3.1 eV, film 10.0 nm, index 2.1, k 20.0
Inputs: field 0.2 MV/cm, escape depth 2.0 nm, T 300.0 K
Inputs: broadening 0.05 eV, non-direct share at 3.4 eV 0.1
Image lowering (perfect-conductor limit, too large for silicon) 0.081 eV; barrier at field 3.019 eV
hv(eV) eps2 alpha(1/nm) T fraction_above mean_final(eV) Y Y_nondirect
3.1 2.3 0.0066 0.550 0.0000 1.98 1.79e-08 1.79e-08
3.2 8.1 0.0232 0.542 0.0003 2.18 2.30e-07 1.91e-07
3.4 19.2 0.0569 0.526 0.2163 2.54 2.42e-04 1.63e-06
3.6 21.3 0.0724 0.548 0.2227 2.39 4.69e-04 5.84e-06
3.8 23.1 0.0815 0.544 0.2218 2.33 7.28e-04 1.39e-05
4.0 37.9 0.1265 0.482 0.1698 2.09 8.68e-04 2.26e-05
4.3 50.2 0.2378 0.391 0.1888 2.55 1.33e-03 3.46e-05
4.6 21.8 0.1985 0.474 0.2978 2.75 3.06e-03 8.30e-05
5.0 16.2 0.1633 0.640 0.5237 3.10 8.26e-03 2.31e-04
At upper peak: fraction above barrier 0.1438, mean final energy 2.45 eV
Direct-channel onset for barrier 2.8 eV: 3.293 eV
Direct-channel onset for barrier 3.1 eV: 3.351 eV
Direct-channel onset for barrier 4.3 eV: 4.369 eV
Steepest cube-root yield for barrier 2.8 eV: 3.30 eV
Steepest cube-root yield for barrier 3.1 eV: 3.33 eV
Minimum of T/(1+alpha*lam): 0.264 at 4.41 eV
Tangent at 3.4 eV, no direct emission: s 0.022 1/eV, numerical 3.020 eV, formula 3.020 eV
Fit 3.05-3.20 eV: threshold error +0.001 eV; direct emission off -0.002 eV
Fit 3.20-3.60 eV: threshold error +0.127 eV; direct emission off -0.008 eV
Fit 3.60-4.00 eV: threshold error -1.641 eV; direct emission off -0.128 eV
Fit 4.00-4.50 eV: threshold error -0.031 eV; direct emission off -0.603 eV
Non-direct share 0.03: error in 3.2-3.6 eV fit +0.131 eV
Non-direct share 0.1: error in 3.2-3.6 eV fit +0.127 eV
Non-direct share 0.3: error in 3.2-3.6 eV fit +0.119 eV
Field 0.1 MV/cm: true 3.043, low-window 3.044, 3.2-3.6 window 3.154 eV
Field 0.2 MV/cm: true 3.019, low-window 3.020, 3.2-3.6 window 3.146 eV
Field 0.4 MV/cm: true 2.986, low-window 2.987, 3.2-3.6 window 3.135 eV
Zero-field barrier: low window 3.102, 3.2-3.6 window 3.173 eV
Barrier 4.3 eV, film index 1.5, 10 nm, fit 4.4-4.9 eV, direct on: error +0.014 eV
Barrier 4.3 eV, film index 1.5, 10 nm, fit 4.4-4.9 eV, direct off: error +0.024 eV
Neglected cone curvature, non-direct emission alone, 3.2-3.6 eV fit: -0.007 eV
Neglected band bending over escape depth, unscreened: 0.069 eV
Tunnelling energy scale of a sharp triangular barrier (smaller for an image-rounded top), mass 0.2 m_e: 0.042 eV
Neglected thermal energy kT: 0.0259 eV
all good
```
